# Equilibrium concentration of a neutral defect in SiO2 at 1300 K: a numerical check

```python
"""
Equilibrium concentration of a neutral point defect.

Result under test: c = N x/(1+x), x = exp(-E/kT), close to N exp(-E/kT).
N: sites per cm3; E: formation energy (eV) at the actual chemical potentials;
T: temperature (K); k: Boltzmann constant (eV/K).
Configurational entropy is included. Vibrations, degeneracy, other charge
states, site disorder and reservoir pressure are sized separately.
"""
import itertools
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

k = const.k / const.e
N = 22 * 10**21
E = 3.0
T = 1300.0
kT = k * T


def concentration(energy, temperature):
    """Concentration per cm3 with at most one defect per site."""
    x = math.exp(-energy / (k * temperature))
    return N * x / (1 + x)


x = math.exp(-E / kT)
c = concentration(E, T)
dilute = N * x
assert 4.5e10 < c < 5.5e10
assert abs(dilute / c - 1) < 1e-11

# Most probable number in 1 cm3, from the factorials themselves.
mp.mp.dps = 60


def free_energy(n):
    log_ways = (mp.loggamma(N + 1) - mp.loggamma(n + 1)
                - mp.loggamma(N - n + 1))
    return n * mp.mpf(E) - mp.mpf(kT) * log_ways


low, high = 0, N // 2
while low < high:
    middle = (low + high) // 2
    if free_energy(middle + 1) - free_energy(middle) >= 0:
        high = middle
    else:
        low = middle + 1
n_minimum = low
assert abs(n_minimum / c - 1) < 1e-9

# Mean and variance by explicit sums, far from the dilute limit.
small_N, small_x = 60, math.exp(-1.5)
for g in (1, 3):
    weights = [math.comb(small_N, n) * (g * small_x)**n
               for n in range(small_N + 1)]
    Z = sum(weights)
    mean = sum(n * w for n, w in enumerate(weights)) / Z
    variance = sum((n - mean)**2 * w for n, w in enumerate(weights)) / Z
    y = g * small_x
    assert abs(mean - small_N * y / (1 + y)) < 1e-9
    assert abs(variance - small_N * y / (1 + y)**2) < 1e-9
relative_spread = 1 / math.sqrt(c)

# Temperature sensitivity: finite difference against E/(kT^2).
step = 0.01
slope = (math.log(concentration(E, T + step))
         - math.log(concentration(E, T - step))) / (2 * step)
assert abs(slope / (E / (k * T**2)) - 1) < 1e-6
factor_10K = concentration(E, T + 10) / c
factor_energy = concentration(E - 0.1, T) / c

# Softened vibrations: sums over oscillator levels against frequency ratio.
quantum, softening, modes = 0.060, 0.70, 3
levels = np.arange(3000) + 0.5
Z_old = np.exp(-levels * quantum / kT).sum()
Z_new = np.exp(-levels * quantum * softening / kT).sum()
factor_vibration = (Z_new / Z_old)**modes
factor_classical = (1 / softening)**modes
# The remaining difference is the quantum correction at this temperature.
assert abs(factor_vibration / factor_classical - 1) < 0.03

# Three states per site (perfect, neutral, charged), all arrangements listed.
x0, x1, sites = 0.2, 0.5, 6
total_weight = neutral_sum = 0.0
for arrangement in itertools.product((0, 1, 2), repeat=sites):
    neutral = arrangement.count(1)
    weight = x0**neutral * x1**arrangement.count(2)
    total_weight += weight
    neutral_sum += neutral * weight
neutral_fraction = neutral_sum / total_weight / sites
assert abs(neutral_fraction - x0 / (1 + x0 + x1)) < 1e-12
charged_lower = 0.2
x_charged = math.exp(-(E - charged_lower) / kT)
neutral_with_charged = N * x / (1 + x + x_charged)
assert abs(neutral_with_charged / c - 1) < 1e-10
factor_charge = (x + x_charged) / x

# Gaussian site disorder: quadrature of the full occupancy.
spread = 0.3


def occupied_density(energy):
    gauss = math.exp(-0.5 * ((energy - E) / spread)**2)
    gauss /= spread * math.sqrt(2 * math.pi)
    return gauss / (1 + math.exp(energy / kT)) / x


bottom, top = E - 10 * spread, E + 8 * spread
centre = [E - spread**2 / kT]
factor_disorder = quad(occupied_density, bottom, top, points=centre,
                       epsabs=1e-10, limit=200)[0]
first_moment = quad(lambda e: e * occupied_density(e), bottom, top,
                    points=centre, epsabs=1e-10, limit=200)[0]
mean_occupied = first_moment / factor_disorder
assert abs(factor_disorder / math.exp(spread**2 / (2 * kT**2)) - 1) < 1e-5
assert abs(mean_occupied - (E - spread**2 / kT)) < 1e-5


# Ideal-gas chemical potential from the cost of adding one molecule.
def gas_mu(molecules):
    # Unit volume; terms that depend on temperature only cancel below.
    return kT * (math.lgamma(molecules + 2) - math.lgamma(molecules + 1))


p_high, p_low = 760.0, 0.76
mu_change = gas_mu(1e3) - gas_mu(1e6)
assert abs(mu_change - kT * math.log(p_low / p_high)) < 1e-3 * kT * 2
energy_shift = 0.5 * kT * math.log(p_low / p_high)
factor_pressure = concentration(E + energy_shift, T) / c
assert abs(factor_pressure / math.sqrt(p_high / p_low) - 1) < 1e-9

# Site density of amorphous SiO2 from a rough mass density.
mass_density = 2.20
molar_mass = 28.085 + 2 * 15.999
formula_units = mass_density / molar_mass * const.N_A
assert abs(formula_units / N - 1) < 0.01

# Thin film and device.
thickness_nm, side_nm = 10.0, 100.0
areal = c * thickness_nm * 1e-7
per_device = areal * (side_nm * 1e-7)**2
trap_areal = 1e10
needed_c = trap_areal / (thickness_nm * 1e-7)
needed_E = brentq(lambda e: math.log(concentration(e, T) / needed_c), 0.5, 3)
assert abs(needed_E - kT * math.log(N / needed_c)) < 1e-5
spacing_um = c**(-1 / 3) * 1e4
c_room = concentration(E, 300.0)

print(f"Site density N: {N:.2e} cm^-3")
print(f"Formation energy E: {E:.2f} eV")
print(f"Temperature T: {T:.0f} K = {T - 273.15:.0f} deg C")
print(f"Boltzmann constant k: {k:.6e} eV/K")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Ratio E/kT: {E / kT:.3f}")
print(f"Fraction of sites x: {x:.3e}")
print(f"Defect concentration c: {c:.3e} cm^-3 = {c * 1e6:.3e} m^-3")
print(f"Number at free-energy minimum in 1 cm3: {float(n_minimum):.3e}")
print(f"Relative spread of number in 1 cm3: {relative_spread:.1e}")
print(f"Typical defect spacing: {spacing_um:.2f} um")
print(f"Slope d ln c/dT: {slope:.5f} per K")
print(f"Factor in c for 10 K hotter: {factor_10K:.3f}")
print(f"Factor in c for E lower by 0.1 eV: {factor_energy:.2f}")
print(f"Vibration: modes {modes}, quantum {quantum * 1e3:.0f} meV, "
      f"frequency ratio {softening:.2f}")
print(f"Factor from vibrations, level sums: {factor_vibration:.3f}")
print(f"Factor from vibrations, classical: {factor_classical:.3f}")
print(f"Factor from threefold degeneracy: {3 * (1 + x) / (1 + 3 * x):.2f}")
print(f"Charged state lower by: {charged_lower:.2f} eV")
print(f"Total/neutral concentration with it: {factor_charge:.2f}")
print(f"Site disorder, standard deviation: {spread:.2f} eV")
print(f"Factor from site disorder: {factor_disorder:.1f}")
print(f"Mean formation energy of occupied sites: {mean_occupied:.3f} eV")
print(f"Oxygen pressure lowered from {p_high:.0f} to {p_low:.2f} Torr")
print(f"Shift of E, one O atom released: {energy_shift:.3f} eV")
print(f"Factor from oxygen pressure: {factor_pressure:.1f}")
print(f"Rough SiO2 mass density: {mass_density:.2f} g/cm^3")
print(f"SiO2 molar mass: {molar_mass:.3f} g/mol")
print(f"SiO2 formula units: {formula_units:.3e} cm^-3")
print(f"Film thickness: {thickness_nm:.0f} nm; gate side: {side_nm:.0f} nm")
print(f"Areal defect density in film: {areal:.2e} cm^-2")
print(f"Mean number of defects per device: {per_device:.2e}")
print(f"Rough interface-trap density: {trap_areal:.0e} cm^-2")
print(f"Volume density to match it: {needed_c:.1e} cm^-3")
print(f"Formation energy to match it: {needed_E:.3f} eV")
print(f"Equilibrium concentration at 300 K: {c_room:.1e} cm^-3")
print("all tests passed")
```

Printed output:

```
Site density N: 2.20e+22 cm^-3
Formation energy E: 3.00 eV
Temperature T: 1300 K = 1027 deg C
Boltzmann constant k: 8.617333e-05 eV/K
Thermal energy kT: 0.11203 eV
Ratio E/kT: 26.780
Fraction of sites x: 2.343e-12
Defect concentration c: 5.154e+10 cm^-3 = 5.154e+16 m^-3
Number at free-energy minimum in 1 cm3: 5.154e+10
Relative spread of number in 1 cm3: 4.4e-06
Typical defect spacing: 2.69 um
Slope d ln c/dT: 0.02060 per K
Factor in c for 10 K hotter: 1.227
Factor in c for E lower by 0.1 eV: 2.44
Vibration: modes 3, quantum 60 meV, frequency ratio 0.70
Factor from vibrations, level sums: 2.969
Factor from vibrations, classical: 2.915
Factor from threefold degeneracy: 3.00
Charged state lower by: 0.20 eV
Total/neutral concentration with it: 6.96
Site disorder, standard deviation: 0.30 eV
Factor from site disorder: 36.1
Mean formation energy of occupied sites: 2.197 eV
Oxygen pressure lowered from 760 to 0.76 Torr
Shift of E, one O atom released: -0.387 eV
Factor from oxygen pressure: 31.6
Rough SiO2 mass density: 2.20 g/cm^3
SiO2 molar mass: 60.083 g/mol
SiO2 formula units: 2.205e+22 cm^-3
Film thickness: 10 nm; gate side: 100 nm
Areal defect density in film: 5.15e+04 cm^-2
Mean number of defects per device: 5.15e-06
Rough interface-trap density: 1e+10 cm^-2
Volume density to match it: 1.0e+16 cm^-3
Formation energy to match it: 1.636 eV
Equilibrium concentration at 300 K: 8.8e-29 cm^-3
all tests passed
```
